**Tunnelling exponent at fixed equivalent oxide thickness**

The program tests $S=2\kappa t=(2\,\mathrm{EOT}/k_{\rm ox})\,k\sqrt{2m\varphi}/\hbar$, where $k$ is the relative permittivity, $m$ the tunnelling mass, $\varphi$ the barrier above the Fermi level, $t$ the film thickness, $\kappa$ the decay constant and $k_{\rm ox}=3.9$. It integrates the Schrödinger equation through flat and tilted barriers and asserts that the exponential rates agree within 0.5% with the formula, multiplied for tilted barriers by the WKB bias factor; the largest difference found is 0.047%. It also asserts the limiting form of the conductance, the addition of EOTs and exponents in a two-layer stack, and the two-band decay constant. Further assertions cover the image potential, the thermal factor and the halved exponent of a mid-film trap. At 1 nm EOT, rough typical parameters give exponents of 12.76 for SiO2, 20.48 for Al2O3 and 28.78 for HfO2. For the HfO2 film, a 0.5 nm SiO2 interlayer at the same total EOT lowers the exponent to 20.77, and a bias of 1 V lowers that of the single film to 23.24.

## Program and output

```python
"""
Result under test: at fixed equivalent oxide thickness EOT, the low-bias
tunnelling exponent of an insulating film is
    S = 2*kappa*t = (2*EOT/K_OX) * k * sqrt(2*m*phi)/hbar,
so S is proportional to k*sqrt(m*phi).
k: relative permittivity; m: tunnelling mass (free-electron masses);
phi: barrier above the Fermi level (eV); t = k*EOT/K_OX: thickness (nm);
kappa: decay constant (1/nm); K_OX: permittivity of SiO2.
Electrodes: free-electron metals, mass 1, Fermi energy E_FERMI.
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import digamma

H = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
K_OX = 3.9
E_FERMI = 5.0
EOT = 1.0
# rough typical values: permittivity, tunnelling mass, barrier in eV
FILMS = {"SiO2": (3.9, 0.5, 3.1),
         "Al2O3": (9.0, 0.3, 2.5),
         "HfO2": (20.0, 0.2, 1.5)}


def merit(film):
    k, m, phi = film
    return k * np.sqrt(m * phi)


RATE = 2 / (K_OX * np.sqrt(H))      # exponent per nm of EOT per unit merit


def exponent(film, eot):
    return RATE * eot * merit(film)


def bias_factor(u):
    """WKB exponent of a tilted barrier over that of the flat one."""
    return 1.0 if u == 0 else 2 / (3 * u) * (1 - (1 - u)**1.5)


def numerical_transmission(layers, volts):
    """Integrate the Schroedinger equation from the exit to the entrance.
    layers: list of (film, EOT share); electron at emitter Fermi level."""
    total = sum(share for _, share in layers)
    k_left = np.sqrt(E_FERMI / H)
    k_right = np.sqrt((E_FERMI + volts) / H)
    state = np.array([1.0 + 0j, 1j * k_right])     # psi, psi'/m
    drop_end = volts
    for (k, m, phi), share in reversed(layers):
        t = k * share / K_OX
        drop_start = drop_end - volts * share / total

        def slope(x, y, m=m, phi=phi, t=t, a=drop_start, b=drop_end):
            barrier = phi - a - (b - a) * x / t
            return np.array([m * y[1], barrier / H * y[0]])

        sol = solve_ivp(slope, (t, 0.0), state, method="DOP853",
                        rtol=1e-10, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
        drop_end = drop_start
    incident = (state[0] + state[1] / (1j * k_left)) / 2
    return k_right / k_left / abs(incident)**2


def closed_transmission(film, eot, e_perp, shift=0.0):
    """Flat barrier; energy E_FERMI+shift, of which e_perp is transverse."""
    k, m, phi = film
    t = k * eot / K_OX
    v_e = np.sqrt((E_FERMI + shift - e_perp) / H)
    kappa = np.sqrt((m * (phi - shift) + e_perp) / H + 0j)
    v_b = kappa / m
    mix = (v_e**2 + v_b**2) / (2 * v_e * v_b)
    return 1 / (1 + (mix * np.sinh(kappa * t))**2).real


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
QUANTUM = 2 * const.e**2 / const.h                  # siemens


def conductance(film, eot, shift=0.0):
    """Linear conductance per area at zero temperature, S/cm^2."""
    top = E_FERMI + shift
    e_perp = top * (NODES + 1) / 2
    integral = top / 2 * np.sum(
        WEIGHTS * closed_transmission(film, eot, e_perp, shift))
    return QUANTUM * integral / (4 * np.pi * H) * 1e14


def asymptotic_conductance(film, eot):
    k, m, phi = film
    t = k * eot / K_OX
    kappa = np.sqrt(m * phi / H)
    v_e, v_b = np.sqrt(E_FERMI / H), kappa / m
    pref = 16 * v_e**2 * v_b**2 / (v_e**2 + v_b**2)**2
    return (QUANTUM / 2 * pref * kappa / (2 * np.pi * t)
            * np.exp(-2 * kappa * t) * 1e14)


def numerical_rate(make_layers, volts):
    """-d ln T / d EOT from two numerical transmissions."""
    thin, thick = 1.0, 1.3
    ratio = (numerical_transmission(make_layers(thin), volts)
             / numerical_transmission(make_layers(thick), volts))
    return np.log(ratio) / (thick - thin)


# --- exponential rate from the wave equation, flat and tilted barriers.
# Tolerance 5e-3: a tilted barrier's prefactor still varies weakly with t.
worst_rate = 0.0
for film in FILMS.values():
    for volts in (0.0, 0.3, 1.0):
        found = numerical_rate(lambda e: [(film, e)], volts)
        expected = RATE * merit(film) * bias_factor(volts / film[2])
        worst_rate = max(worst_rate, abs(found / expected - 1))
    t_num = numerical_transmission([(film, EOT)], 0.0)
    assert abs(t_num / closed_transmission(film, EOT, 0.0) - 1) < 1e-6
assert worst_rate < 5e-3
for u in (0.05, 0.1, 0.2):
    assert abs(bias_factor(u) - (1 - u / 4 - u**2 / 24)) < u**3 / 40

# --- conductance summed over transverse momentum against its limit form
limit_error = {}
for name, film in FILMS.items():
    errors = [abs(conductance(film, e) / asymptotic_conductance(film, e) - 1)
              for e in (1.0, 4.0)]
    assert errors[1] < 0.02 and errors[1] < errors[0]
    limit_error[name] = errors[0]

# --- permittivity at which the HfO2-like barrier only equals SiO2
sio2, hfo2 = FILMS["SiO2"], FILMS["HfO2"]
k_even = merit(sio2) / np.sqrt(hfo2[1] * hfo2[2])
even_film = (k_even, hfo2[1], hfo2[2])
rate_even = numerical_rate(lambda e: [(even_film, e)], 0.0)
rate_sio2 = numerical_rate(lambda e: [(sio2, e)], 0.0)
assert abs(rate_even / rate_sio2 - 1) < 2e-3

# --- Rydberg units: S = 2*(EOT/K_OX)*k*sqrt(m*phi)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
s_hfo2 = exponent(hfo2, EOT)
s_rydberg = 2 * EOT / bohr / K_OX * hfo2[0] * np.sqrt(
    hfo2[1] * hfo2[2] / rydberg)
assert abs(s_rydberg / s_hfo2 - 1) < 1e-7

# --- two layers: EOT sum from Poisson's equation, exponent from waves
inter = 0.5
cells = 40
widths = np.repeat([inter * sio2[0] / K_OX / cells,
                    (EOT - inter) * hfo2[0] / K_OX / cells], cells)
link = np.repeat([sio2[0], hfo2[0]], cells) / widths
matrix = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
          - np.diag(link[1:-1], -1))
source = np.zeros(2 * cells - 1)
source[-1] = link[-1]                    # electrodes at 0 and 1 volt
charge = link[0] * np.linalg.solve(matrix, source)[0]
assert abs(charge / (K_OX / EOT) - 1) < 1e-8
s_stack = exponent(sio2, inter) + exponent(hfo2, EOT - inter)
rate_stack = numerical_rate(
    lambda e: [(sio2, inter * e), (hfo2, (1 - inter) * e)], 0.0)
assert abs(rate_stack * EOT / s_stack - 1) < 5e-3

# --- two-band dispersion: band-edge mass and decay constant in the gap
gap = 5.8                                # rough gap of HfO2, eV
coupling = np.sqrt(gap * H / hfo2[1])    # eV nm
q = 1e-2
upper = np.linalg.eigvalsh([[gap, coupling * q], [coupling * q, 0]])[-1]
assert abs((upper - gap) / (H * q**2 / hfo2[1]) - 1) < 1e-3
kappa_gap = np.sqrt(hfo2[1] * hfo2[2] * (1 - hfo2[2] / gap) / H)
levels = np.linalg.eigvals(np.array([[gap, 1j * coupling * kappa_gap],
                                     [1j * coupling * kappa_gap, 0]]))
assert min(abs(levels - (gap - hfo2[2]))) < 1e-8
t_hfo2 = hfo2[0] * EOT / K_OX
s_two_band = 2 * kappa_gap * t_hfo2

# --- image forces between two metal faces (optical permittivity)
k_optical = 4.0                          # rough value for HfO2
unit = const.e / (16 * np.pi * const.epsilon_0) * 1e9      # eV nm


def image_lowering(s, t):
    return unit / (k_optical * t) * (
        -2 * np.euler_gamma - digamma(s) - digamma(1 - s))


n = np.arange(1, 200001)
s_test = 0.3
explicit = 2 * unit / (k_optical * t_hfo2) * (
    1 / (2 * s_test) + np.sum(n / (n**2 - s_test**2) - 1 / n))
assert abs(explicit / image_lowering(s_test, t_hfo2) - 1) < 1e-6
grid = (np.arange(40000) + 0.5) / 40000
barrier = np.clip(hfo2[2] - image_lowering(grid, t_hfo2), 0, None)
s_image = 2 * t_hfo2 * np.mean(np.sqrt(hfo2[1] * barrier / H))

# --- temperature: average over the Fermi edge, barrier top included
temperature = 400.0
kt = const.k * temperature / const.e
shifts = np.linspace(-0.8, 2.2, 1501)
edge = 1 / (4 * kt * np.cosh(shifts / (2 * kt))**2)
values = np.array([conductance(hfo2, EOT, s) for s in shifts])
g_hfo2 = conductance(hfo2, EOT)
thermal = np.sum(edge * values) * (shifts[1] - shifts[0]) / g_hfo2
c_energy = s_hfo2 / (2 * hfo2[2])
thermal_formula = np.pi * c_energy * kt / np.sin(np.pi * c_energy * kt)
# 5 %: the formula takes ln(conductance) as linear in energy
assert abs(thermal / thermal_formula - 1) < 0.05

# --- trap at mid-film: width of the level from its complex energy
mp.mp.dps = 40


def trap_width(film, eot):
    k, m, phi = film
    half = k * eot / K_OX / 2
    strength = mp.sqrt(m * phi / H) / m

    def mismatch(energy):
        kappa = mp.sqrt(m * (phi - energy) / H)
        v_b = kappa / m
        ratio = mp.mpc(0, 1) * mp.sqrt((E_FERMI + energy) / H) / v_b
        th = mp.tanh(kappa * half)
        return v_b * (ratio - th) / (1 - ratio * th) + strength

    root = mp.findroot(mismatch, (mp.mpc(0), mp.mpc("1e-4")))
    return float(-2 * mp.im(root))


width_1, width_2 = trap_width(hfo2, 1.0), trap_width(hfo2, 1.3)
assert width_1 > 0 and width_2 > 0
trap_rate = np.log(width_1 / width_2) / 0.3
assert abs(trap_rate / (s_hfo2 / EOT / 2) - 1) < 2e-3

# --- printed results
print(f"EOT = {EOT:.2f} nm = {EOT / bohr:.3f} bohr; k of SiO2 = {K_OX}")
print(f"capacitance = {const.epsilon_0 * K_OX / (EOT * 1e-9) * 100:.3f}"
      " uF/cm2")
print(f"electrode Fermi energy = {E_FERMI:.1f} eV, electrode mass = 1")
print(f"exponent / (EOT*k*sqrt(m*phi)) = {RATE:.4f} nm^-1 eV^-1/2")
for name, film in FILMS.items():
    k, m, phi = film
    print(f"{name}: k = {k}, m = {m}, barrier = {phi} eV")
    print(f"  thickness = {k * EOT / K_OX:.3f} nm,"
          f" kappa = {np.sqrt(m * phi / H):.3f} 1/nm")
    print(f"  k*sqrt(m*phi) = {merit(film):.3f} eV^1/2,"
          f" exponent = {exponent(film, EOT):.2f}")
    print(f"  conductance = {conductance(film, EOT):.3e} S/cm2,"
          f" limit form off by {100 * limit_error[name]:.1f} %")
print("conductance ratio SiO2/HfO2 ="
      f" {conductance(sio2, EOT) / g_hfo2:.2e}")
print(f"break-even k for the HfO2 barrier and mass = {k_even:.2f}")
print(f"largest error of rate, waves vs formula = {100 * worst_rate:.3f} %")
print("Effects on the HfO2 film:")
print(f"exponent from Rydberg units = {s_rydberg:.2f}")
for volts in (0.1, 1.0):
    print(f"exponent at {volts} V = "
          f"{s_hfo2 * bias_factor(volts / hfo2[2]):.2f},"
          f" field = {volts / t_hfo2 * 10:.2f} MV/cm")
print(f"exponent with {inter} nm SiO2 interlayer, same EOT = {s_stack:.2f}")
print(f"  HfO2 thickness in that stack = {(EOT - inter) * hfo2[0] / K_OX:.3f}"
      " nm")
lower = (hfo2[0], hfo2[1], hfo2[2] - 0.1)
print(f"exponent with barrier 0.1 eV lower = {exponent(lower, EOT):.2f}")
print(f"optical k = {k_optical}, image lowering at mid-film = "
      f"{image_lowering(0.5, t_hfo2):.3f} eV")
print(f"exponent with image forces = {s_image:.2f}")
print(f"gap = {gap} eV, two-band exponent (edge mass {hfo2[1]}) = "
      f"{s_two_band:.2f}")
print(f"  tunnelling mass then = {hfo2[1] * (1 - hfo2[2] / gap):.3f}")
print(f"temperature = {temperature:.0f} K, kT = {kt:.4f} eV,"
      f" c = {c_energy:.2f} 1/eV")
print(f"thermal factor: integral = {thermal:.3f},"
      f" formula = {thermal_formula:.3f}")
print(f"mid-film trap: exponent of level width = {s_hfo2 / 2:.2f},"
      f" width = {width_1:.2e} eV")
print(f"  rate from complex energy = {trap_rate:.3f} per nm of EOT")
print("OK")
```

Output:

```
EOT = 1.00 nm = 18.897 bohr; k of SiO2 = 3.9
capacitance = 3.453 uF/cm2
electrode Fermi energy = 5.0 eV, electrode mass = 1
exponent / (EOT*k*sqrt(m*phi)) = 2.6273 nm^-1 eV^-1/2
SiO2: k = 3.9, m = 0.5, barrier = 3.1 eV
  thickness = 1.000 nm, kappa = 6.378 1/nm
  k*sqrt(m*phi) = 4.855 eV^1/2, exponent = 12.76
  conductance = 4.631e+04 S/cm2, limit form off by 3.3 %
Al2O3: k = 9.0, m = 0.3, barrier = 2.5 eV
  thickness = 2.308 nm, kappa = 4.437 1/nm
  k*sqrt(m*phi) = 7.794 eV^1/2, exponent = 20.48
  conductance = 5.765e+00 S/cm2, limit form off by 1.4 %
HfO2: k = 20.0, m = 0.2, barrier = 1.5 eV
  thickness = 5.128 nm, kappa = 2.806 1/nm
  k*sqrt(m*phi) = 10.954 eV^1/2, exponent = 28.78
  conductance = 4.176e-04 S/cm2, limit form off by 1.7 %
conductance ratio SiO2/HfO2 = 1.11e+08
break-even k for the HfO2 barrier and mass = 8.86
largest error of rate, waves vs formula = 0.047 %
Effects on the HfO2 film:
exponent from Rydberg units = 28.78
exponent at 0.1 V = 28.30, field = 0.20 MV/cm
exponent at 1.0 V = 23.24, field = 1.95 MV/cm
exponent with 0.5 nm SiO2 interlayer, same EOT = 20.77
  HfO2 thickness in that stack = 2.564 nm
exponent with barrier 0.1 eV lower = 27.80
optical k = 4.0, image lowering at mid-film = 0.049 eV
exponent with image forces = 26.67
gap = 5.8 eV, two-band exponent (edge mass 0.2) = 24.78
  tunnelling mass then = 0.148
temperature = 400 K, kT = 0.0345 eV, c = 9.59 1/eV
thermal factor: integral = 1.211, formula = 1.205
mid-film trap: exponent of level width = 14.39, width = 6.62e-06 eV
  rate from complex energy = 14.390 per nm of EOT
OK
```
